**Suppressed conductivity of long-path phonons in a thermal grating**

A phonon group of mean free path Λ crosses a bath whose temperature varies sinusoidally with wavevector q. Its conductivity contribution is multiplied by A(x) = 3[1 − arctan(x)/x]/x², with x = qΛ. The program solves the steady Boltzmann equation on a periodic real-space grid for x = 0.3, 1 and 5, and asserts that the flux, the group's mean deviation and the result with half the collisions elastic agree with the formulas at every grid point. It also asserts both limits of A, the position of the largest flux at fixed heat capacity and speed, and the failure of a single conductivity for a profile with two harmonics. For a silicon-like model spectrum with rough parameters, a 10 µm grating has an effective conductivity of 98.0 W/(m K), against 150 W/(m K) in bulk. A time-dependent calculation gives a decay rate 0.65 % above the quasi-steady formula, and the program asserts that this difference stays below 2 % and more than doubles when the bath heat capacity is cut to one tenth. The last lines of the output concern neglected effects, of which the uncertain mean free path is the largest computed change in conductivity. The curvature ratio printed for the heating depth does not measure the change in surface temperature. For an exponential heating profile below an insulated surface, that change is of first order in the inverse of q times the depth, and it lowers the surface amplitude by roughly 16 to 19 % after one decay time.

## Verification by program

```python
"""
Result under test: phonons of mean free path Lam, crossing a bath whose
temperature is T0 + theta*cos(q z), carry the flux -kappa*A(x)*dT/dz with
    A(x) = 3*(1 - arctan(x)/x)/x**2,   x = q*Lam,   kappa = C*v*Lam/3.
C: heat capacity per volume of the phonon group, v: speed, tau = Lam/v.
Collisions return the group to equilibrium at the bath temperature.
mu: direction cosine to the grating axis; u: mean deviation of the group,
expressed as a temperature; beta: share of elastic, isotropic collisions.
The example is a model spectrum with rough silicon-like round parameters.
"""
import numpy as np
import sympy as sp
from scipy.constants import hbar, k as k_B
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def suppression(x):
    return 3 * (1 - np.arctan(x) / x) / x**2


# ---------- real-space solution of the steady Boltzmann equation ----------
n_grid = 120
z = 2 * np.pi * np.arange(n_grid) / n_grid      # phase q*z over one period
step = z[1] - z[0]
eye = np.eye(n_grid)


def shift(n):
    return np.roll(eye, n, axis=1)


# fourth-order central difference on the periodic grid
derivative = (8 * (shift(1) - shift(-1)) - (shift(2) - shift(-2))) / (12 * step)
mu, w_mu = np.polynomial.legendre.leggauss(64)


def transport_matrices(x):
    """Matrices from local source to mean deviation and to flux/(C v)."""
    inverse = np.linalg.inv(eye + x * mu[:, None, None] * derivative)
    mean = 0.5 * np.tensordot(w_mu, inverse, axes=1)
    flux = 0.5 * np.tensordot(w_mu * mu, inverse, axes=1)
    return mean, flux


profile = np.cos(z)
beta_test = 0.5
print("Real-space Boltzmann solution against the formula")
for x in (0.3, 1.0, 5.0):
    mean, flux = transport_matrices(x)
    fourier_flux = x / 3 * np.sin(z)            # -(x/3) d(cos)/dz
    J = flux @ profile
    A_numeric = (J @ fourier_flux) / (fourier_flux @ fourier_flux)
    assert np.max(np.abs(J - suppression(x) * fourier_flux)) < 1e-5
    a = np.arctan(x) / x
    assert np.max(np.abs(mean @ profile - a * profile)) < 1e-5
    # elastic collisions: the group's own mean feeds part of the source
    u = np.linalg.solve(eye - beta_test * mean,
                        (1 - beta_test) * mean @ profile)
    J_el = flux @ ((1 - beta_test) * profile + beta_test * u)
    A_el = suppression(x) * (1 - beta_test) / (1 - beta_test * a)
    assert np.max(np.abs(J_el - A_el * fourier_flux)) < 1e-5
    print(f" x={x:.1f}: A numeric {A_numeric:.5f}, formula {suppression(x):.5f},"
          f" arctan(x)/x {a:.5f}, A with beta=0.5 {A_el:.5f}")

# a profile with two harmonics has no single conductivity
mean, flux = transport_matrices(1.0)
two_waves = np.cos(z) + 0.3 * np.cos(3 * z)
gradient_flux = (np.sin(z) + 0.9 * np.sin(3 * z)) / 3
J = flux @ two_waves
best = (J @ gradient_flux) / (gradient_flux @ gradient_flux)
misfit = np.linalg.norm(J - best * gradient_flux) / np.linalg.norm(J)
J_sum = (suppression(1.0) * np.sin(z)
         + 0.9 * suppression(3.0) * np.sin(3 * z)) / 3
assert np.max(np.abs(J - J_sum)) < 1e-4
assert misfit > 0.1
print(f"Profile cos(qz)+0.3cos(3qz), x=1: A(1)={suppression(1.0):.4f},"
      f" A(3)={suppression(3.0):.4f}")
print(f" relative misfit of the best single conductivity: {misfit:.3f}")

# ---------- limits and the most effective mean free path ----------
X = sp.symbols("X", positive=True)
A_sym = 3 * (1 - sp.atan(X) / X) / X**2
atan_series = sp.series(sp.atan(X), X, 0, 8).removeO()
small = sp.expand(3 * (1 - atan_series / X) / X**2)
assert small.coeff(X, 0) == 1 and small.coeff(X, 2) == -sp.Rational(3, 5)
assert sp.limit(X**2 * A_sym, X, sp.oo) == 3
peak = minimize_scalar(lambda x: -x * suppression(x), bounds=(0.2, 10),
                       method="bounded", options={"xatol": 1e-9})


def angular_flux(x):
    """Flux amplitude/(C v theta) by direct integration over direction."""
    return quad(lambda m: x * m**2 / (1 + x**2 * m**2), 0, 1)[0]


assert angular_flux(peak.x) > max(angular_flux(0.9 * peak.x),
                                  angular_flux(1.1 * peak.x))
print(f"Largest flux at fixed C and v: x={peak.x:.4f},"
      f" flux/(C v theta)={angular_flux(peak.x):.4f}")

# ---------- worked example: rough silicon-like model spectrum ----------
T0 = 300.0              # K
speed = 6000.0          # m/s
kappa_total = 150.0     # W/(m K)
C_total = 1.7e6         # J/(m^3 K)
path_1THz = 6e-6        # m, mean free path at 1 THz
f_split = 4e12          # Hz, long-path phonons lie below
period = 10e-6          # m
q = 2 * np.pi / period

nodes, weights = np.polynomial.legendre.leggauss(60)
f = 0.5 * f_split * (nodes + 1)
w_f = 0.5 * f_split * weights


def capacity_density(freq):
    """Debye heat capacity per volume and per hertz, three polarizations."""
    omega = 2 * np.pi * freq
    y = hbar * omega / (2 * k_B * T0)
    return 3 * omega**2 / (np.pi * speed**3) * k_B * (y / np.sinh(y))**2


def path(freq, path_ref=path_1THz):
    return path_ref * (1e12 / freq)**2


def kappa_density(freq, path_ref=path_1THz):
    return capacity_density(freq) * speed * path(freq, path_ref) / 3


C_long = np.sum(w_f * capacity_density(f))
kappa_long = np.sum(w_f * kappa_density(f))
kappa_bath = kappa_total - kappa_long
C_bath = C_total - C_long
assert kappa_bath > 0


def kappa_effective(wavevector):
    return kappa_bath + np.sum(w_f * kappa_density(f)
                               * suppression(wavevector * path(f)))


kappa_eff = kappa_effective(q)
check = quad(lambda s: 1e12 * kappa_density(s * 1e12)
             * suppression(q * path(s * 1e12)), 1e-3, f_split / 1e12,
             limit=200)[0]
assert abs(kappa_bath + check - kappa_eff) < 1e-3 * kappa_eff

print("Example inputs (rough, silicon-like)")
print(f" temperature {T0:.0f} K, speed {speed:.0f} m/s,"
      f" total conductivity {kappa_total:.0f} W/(m K)")
print(f" total heat capacity {C_total/1e6:.2f} MJ/(m^3 K),"
      f" path at 1 THz {path_1THz*1e6:.1f} um")
print(f" long-path modes below {f_split/1e12:.1f} THz, period"
      f" {period*1e6:.0f} um, q={q/1e6:.4f} 1/um")
print(f"Long-path phonons: conductivity {kappa_long:.1f} W/(m K),"
      f" heat capacity {C_long/1e6:.4f} MJ/(m^3 K)")
print(f" share of total heat capacity {100*C_long/C_total:.2f} %,"
      f" bath conductivity {kappa_bath:.1f} W/(m K)")
for freq in (4e12, 2e12, 1e12, 0.5e12):
    x = q * path(freq)
    print(f" f={freq/1e12:.1f} THz: path {path(freq)*1e6:.3f} um, x={x:.3f},"
          f" arctan(x)={np.arctan(x):.4f}, A={suppression(x):.4f}")
print("Effective conductivity against grating period")
values = []
for L in (10e-6, 20e-6, 40e-6, 100e-6):
    values.append(kappa_effective(2 * np.pi / L))
    print(f" period {L*1e6:.0f} um: {values[-1]:.1f} W/(m K),"
          f" {100*values[-1]/kappa_total:.1f} % of bulk")
assert np.all(np.diff(values) > 0)
loss = w_f * kappa_density(f) * (1 - suppression(q * path(f)))
print(f"Share of the 10 um loss from quadrature nodes with x>1:"
      f" {100*np.sum(loss[q*path(f) > 1])/np.sum(loss):.0f} %")


# ---------- time-dependent bath coupled to all long-path phonons ----------
def decay_rate(bath_capacity):
    """Quasi-steady rate, and rate from integration in time (1/s)."""
    rate = q**2 * kappa_eff / (bath_capacity + C_long)
    inv_tau = (speed / path(f))[:, None]
    drift = inv_tau + 1j * q * speed * mu[None, :]
    exchange = w_f * capacity_density(f) * inv_tau[:, 0] / bath_capacity
    bath_loss = kappa_bath * q**2 / bath_capacity + np.sum(exchange)

    def rhs(theta, g):
        u = 0.5 * (g @ w_mu).real
        return exchange @ u - bath_loss * theta, inv_tau * theta - drift * g

    n_third = int(np.ceil(0.5 / rate / 2.5e-11))
    dt = 0.5 / rate / n_third
    theta = 1.0
    g = np.ones((len(f), len(mu)), dtype=complex)
    for i in range(3 * n_third):
        if i == n_third:
            theta_start = theta
        a1, b1 = rhs(theta, g)
        a2, b2 = rhs(theta + dt / 2 * a1, g + dt / 2 * b1)
        a3, b3 = rhs(theta + dt / 2 * a2, g + dt / 2 * b2)
        a4, b4 = rhs(theta + dt * a3, g + dt * b3)
        theta += dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        g = g + dt / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
    return rate, np.log(theta_start / theta) / (2 * n_third * dt)


rate, rate_time = decay_rate(C_bath)
rate_small, rate_small_time = decay_rate(C_bath / 10)
error = rate_time / rate - 1
error_small = rate_small_time / rate_small - 1
rate_fourier = q**2 * kappa_total / C_total
assert abs(error) < 0.02
assert abs(error_small) > 2 * abs(error)
assert abs(rate_time - rate) < 0.1 * abs(rate_time - rate_fourier)
print("Decay time of the 10 um grating")
print(f" Fourier law, bulk conductivity: {1e9/rate_fourier:.2f} ns")
print(f" quasi-steady, suppressed conductivity: {1e9/rate:.2f} ns")
print(f" integration in time: {1e9/rate_time:.2f} ns")
print(f" rate, integration relative to quasi-steady: {100*error:+.2f} %")
print(f" same with one tenth of the bath heat capacity:"
      f" {100*error_small:+.2f} %")
print(f" decay rate times relaxation time at 1 THz:"
      f" {rate*path_1THz/speed:.4f}")

# ---------- size of neglected effects ----------
print("Neglected effects for the 10 um grating")
bath_bound = kappa_bath * (1 - suppression(q * path(f_split)))
print(f" bath not fully diffusive, if its paths are no longer than at the split: at most -{bath_bound:.2f} W/(m K)")
beta = 0.1
x_f = q * path(f)
a_f = np.arctan(x_f) / x_f
elastic = np.sum(w_f * kappa_density(f) * suppression(x_f)
                 * ((1 - beta) / (1 - beta * a_f) - 1))
print(f" elastic share {beta:.1f} of collisions: {elastic:+.2f} W/(m K)")
# speed 10 % higher along the grating axis than across it; all speeds are
# rescaled so that each long-path group keeps its own bulk conductivity, and
# every direction of travel keeps an equal share of the heat capacity
m, w_m = 0.5 * (mu + 1), 0.5 * w_mu
axial = m * (1 + 0.1 * m**2)
axial /= np.sqrt(3 * np.sum(w_m * axial**2))


def angular_factor(axial_speed):
    # rewritten as (1 - mean of 1/(1+s^2))*3/x^2 by quadrature over direction
    s2 = (x_f[:, None] * axial_speed[None, :])**2
    return 3 / x_f**2 * ((s2 / (1 + s2)) @ w_m)


aniso = np.sum(w_f * kappa_density(f)
               * (angular_factor(axial) - angular_factor(m)))
print(f" speed 10 % higher along than across the axis, long-path bulk conductivity fixed: {aniso:+.2f} W/(m K)")
path_alt = 4e-6
long_alt = w_f * kappa_density(f, path_alt)
kappa_alt = (kappa_total - np.sum(long_alt)
             + np.sum(long_alt * suppression(q * path(f, path_alt))))
print(f" path at 1 THz {path_alt*1e6:.0f} um instead of"
      f" {path_1THz*1e6:.0f} um: {kappa_alt-kappa_eff:+.1f} W/(m K)")
depth = 10e-6
print(f" heating depth {depth*1e6:.0f} um: depth/grating curvature ratio"
      f" {1/(q*depth)**2:.4f}")
amplitude = 1.0
print(f" amplitude {amplitude:.0f} K: relative temperature change"
      f" {100*amplitude/T0:.2f} %")
print("PASS")
```

Running it gives:

```
Real-space Boltzmann solution against the formula
 x=0.3: A numeric 0.94924, formula 0.94925, arctan(x)/x 0.97152, A with beta=0.5 0.92296
 x=1.0: A numeric 0.64381, formula 0.64381, arctan(x)/x 0.78540, A with beta=0.5 0.53005
 x=5.0: A numeric 0.08704, formula 0.08704, arctan(x)/x 0.27468, A with beta=0.5 0.05045
Profile cos(qz)+0.3cos(3qz), x=1: A(1)=0.6438, A(3)=0.1946
 relative misfit of the best single conductivity: 0.450
Largest flux at fixed C and v: x=1.5150, flux/(C v theta)=0.2299
Example inputs (rough, silicon-like)
 temperature 300 K, speed 6000 m/s, total conductivity 150 W/(m K)
 total heat capacity 1.70 MJ/(m^3 K), path at 1 THz 6.0 um
 long-path modes below 4.0 THz, period 10 um, q=0.6283 1/um
Long-path phonons: conductivity 114.4 W/(m K), heat capacity 0.0504 MJ/(m^3 K)
 share of total heat capacity 2.96 %, bath conductivity 35.6 W/(m K)
 f=4.0 THz: path 0.375 um, x=0.236, arctan(x)=0.2314, A=0.9680
 f=2.0 THz: path 1.500 um, x=0.942, arctan(x)=0.7558, A=0.6690
 f=1.0 THz: path 6.000 um, x=3.770, arctan(x)=1.3115, A=0.1377
 f=0.5 THz: path 24.000 um, x=15.080, arctan(x)=1.5046, A=0.0119
Effective conductivity against grating period
 period 10 um: 98.0 W/(m K), 65.3 % of bulk
 period 20 um: 112.6 W/(m K), 75.1 % of bulk
 period 40 um: 123.4 W/(m K), 82.3 % of bulk
 period 100 um: 133.1 W/(m K), 88.7 % of bulk
Share of the 10 um loss from quadrature nodes with x>1: 85 %
Decay time of the 10 um grating
 Fourier law, bulk conductivity: 28.71 ns
 quasi-steady, suppressed conductivity: 43.93 ns
 integration in time: 43.65 ns
 rate, integration relative to quasi-steady: +0.65 %
 same with one tenth of the bath heat capacity: +5.04 %
 decay rate times relaxation time at 1 THz: 0.0228
Neglected effects for the 10 um grating
 bath not fully diffusive, if its paths are no longer than at the split: at most -1.14 W/(m K)
 elastic share 0.1 of collisions: -0.86 W/(m K)
 speed 10 % higher along than across the axis, long-path bulk conductivity fixed: -0.41 W/(m K)
 path at 1 THz 4 um instead of 6 um: +23.4 W/(m K)
 heating depth 10 um: depth/grating curvature ratio 0.0253
 amplitude 1 K: relative temperature change 0.33 %
PASS
```
